**Spin susceptibility of a normal metal: the assumption of a flat band without edges**

**Statement**

Let phonons couple to the conduction electrons of a metal. If the band has a constant density of states and no edges, the spin susceptibility keeps its band value,

χ = 2μ_B² N(E_F),

although the quasiparticle mass is enhanced by 1 + λ. If the density of states depends on energy, then to first order in λ

χ = 2μ_B² N(E_F) (1 + δ), δ = −dS/dμ,

where S(μ) is the phonon self-energy at the Fermi level. For a half-filled flat band of half-width D and phonons of energy Ω,

δ = −λΩ/(D + Ω).

The correction lowers χ. In the model wiring metal evaluated below it is −0.119 %.

**Premises and conventions**

- The crystal has one band and is at zero temperature. N(ε) is the density of states per spin and per cell. Electron-electron interaction and orbital magnetism are left out.
- All phonons have the same energy Ω. They conserve spin and couple with a momentum-independent matrix element g/√N_c, where N_c is the number of cells. The uniform mode q = 0 is held fixed.
- The coupling constant is λ = 2g²N(E_F)/Ω. Results are to second order in g, which is first order in λ.
- χ is the spin moment per cell divided by the field B. The g-factor is 2, so the two spins have chemical potentials μ ± μ_B B.
- E_F is the band energy up to which the band without phonons holds the same number of electrons.

**Proof**

*Step 1: the grand potential.* In second order, an electron goes from an occupied level b to an empty level a of the same spin and emits a phonon. The energy cost is a − b + Ω. With w₀ the grand potential without phonons, each spin contributes per cell

w(μ) = w₀(μ) − g² ∫_{a>μ} da ∫_{b<μ} db N(a)N(b)/(a − b + Ω).

The two spins contribute separately, because each process moves one electron without changing its spin.

*Step 2: the electron number.* The number per spin is n = −dw/dμ. Differentiating the limits of the double integral gives

n(μ) = n₀(μ) − N(μ)S(μ),

S(μ) = −g² ∫₀^∞ dx [N(μ + x) − N(μ − x)]/(x + Ω),

where n₀ is the number without phonons. S is the value at ω = 0 of the self-energy

Σ(ω) = g² ∫₀^∞ dx [N(μ + x)/(ω − x − Ω) + N(μ − x)/(ω + x + Ω)],

with ω measured from μ.

*Step 3: the response.* By definition n = n₀(E_F), so to this order E_F = μ − S(μ). Hence

dn/dμ = N(E_F)(1 − dS/dμ).

The moment per cell is μ_B[n(μ + μ_B B) − n(μ − μ_B B)], so χ = 2μ_B² dn/dμ. Keeping the total number fixed changes μ by a term of order B², which does not affect the linear response. This proves the general formula for δ. With the lattice clamped, the total response 2dn/dμ, which fixes the electronic compressibility, carries the same factor 1 + δ.

**Where the assumption enters**

It enters through S(μ). If N is constant and the band has no edges, N(μ + x) = N(μ − x) for every x and every μ. Then S vanishes at every μ, the self-energy moves rigidly with the chemical potential of each spin, and δ = 0.

Symmetry of the band about the Fermi level is a weaker condition. It makes S vanish at one value of μ, but leaves its slope free. The field shifts the two spins to opposite sides of the symmetric point, and χ depends on that slope.

**The first correction**

Take N constant between −D and D and zero outside. For μ inside the band,

S(μ) = −g²N ln[(D − μ + Ω)/(D + μ + Ω)].

At half filling μ = 0, and the slope is

dS/dμ = 2g²N/(D + Ω) = λΩ/(D + Ω).

This gives the stated δ. Its sign has a direct reading. Raising μ removes empty levels above the Fermi level and adds occupied ones below it. The empty levels push the state at the Fermi level down and the occupied ones push it up, so S rises with μ. The Fermi surface then follows the chemical potential by less than the full shift.

Sharp edges are not needed for the effect. For a half-filled semi-elliptic band, N(ε) = N(0)√(1 − ε²/D²), the same steps with x = D sin θ give

δ = −(λΩ/D) ∫₀^{π/2} dθ sin θ/(sin θ + Ω/D).

**Size in a model wiring metal**

Consider a metal line with one conduction electron per atom and one atom per cell, so that its single band is half filled. The assumed parameters are D = 5 eV, Ω = 30 meV, λ = 0.2 and an atomic density of 8 × 10²² cm⁻³.

| Quantity | Value |
|---|---|
| Ω/D | 0.00600 |
| δ, flat band | −0.119 % |
| δ, semi-elliptic band, same λ | −0.184 % |
| Band susceptibility μ₀M/B, flat band (SI, M per volume) | 1.08 × 10⁻⁵ |
| Its change by the correction | −1.29 × 10⁻⁸ |

The flat band has N = 1/(2D), so its band susceptibility per volume is μ₀μ_B² times the atomic density divided by D. In both band shapes the correction is smaller than one hundredth of λ. A factor 1 + λ in χ would instead raise it by 20.0 %.

**Consequence for the mass, the Wilson ratio and spin splitting**

The mass enhancement is 1 + λ*, with λ* = −dΣ/dω at ω = 0. Differentiating Σ and integrating by parts, with band edges counted as steps of N, gives

λ* = g² ∫₀^∞ dx [N(μ + x) + N(μ − x)]/(x + Ω)² = λ − dS/dμ.

For the half-filled flat band λ* = λD/(D + Ω), which is 0.1988 in the model metal. The energy dependence of N therefore changes the mass enhancement and the susceptibility factor by the same amount.

For a momentum-independent self-energy, Fermi-liquid theory gives an electronic specific heat proportional to N(E_F)(1 + λ*). The Wilson ratio, normalised to 1 without phonons, is then

(1 − dS/dμ)/(1 + λ*) = 1 − λ

to first order in λ. The correction cancels, and the result agrees with 1/(1 + λ) to that order.

Near the Fermi surface the quasiparticle energy of spin σ is (ε − E_σ)/(1 + λ*), with E_σ = μ_σ − S(μ_σ). The spin splitting is thus 2μ_B B(1 + δ)/(1 + λ*), while the mass is multiplied by 1 + λ*. Their product, which sets the ratio of spin splitting to Landau-level spacing, contains 1 + δ and no factor 1 + λ*.